# Energy of a Charged Sheet in a Periodic Cell with Neutralising Background: test program

```python
"""
Result under test: a thin sheet of charge sigma per area, repeated with period L
in a uniform neutralising background, with zero mean electric field, has the
electrostatic energy per area  U = sigma^2 L / (24 eps0).

Symbols: sigma = sheet charge per area, L = cell length, eps0 = vacuum permittivity,
w = slab thickness, D = L - w = gap, eps_r = relative permittivity in the gap.
Working units: nm, V, elementary charge e; energies per area are in eV/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.special import erfc

e = const.e
eps0 = const.epsilon_0 / (e * 1e9)            # e / (V nm)
step = 0.01                                   # grid spacing, nm


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


def thin_energy(sigma, length):
    return sigma**2 * length / (24 * eps0)


def metal_energy(sigma, length, width, eps_r=1.0):
    return sigma**2 * (length - width)**3 / (24 * eps0 * eps_r * length**2)


def poisson(sigma, length, width=0.0, eps_r=1.0):
    """Periodic finite-difference Poisson solution, sheet at node 0.
    A metal slab is a region of very large permittivity around the sheet."""
    n = int(round(length / step))
    middle = (np.arange(n) + 0.5) * step
    distance = np.minimum(middle, length - middle)
    link = np.where(distance < width / 2, 1e5, eps_r)
    i = np.arange(n)
    j = (i + 1) % n
    matrix = np.zeros((n, n))
    matrix[i, i] += link
    matrix[j, j] += link
    matrix[i, j] -= link
    matrix[j, i] -= link
    charge = np.full(n, -sigma * step / length)
    charge[0] += sigma
    # The added constant matrix fixes the mean potential to zero.
    phi = np.linalg.solve(matrix / step + 1.0, charge / eps0)
    return phi, 0.5 * charge @ phi


# Example parameters: rough values for a copper cathode in water
sigma_uC = 4.0                                # magnitude, uC/cm^2
sigma = sigma_uC * 1e-2 / e * 1e-18           # e/nm^2
width = 1.0                                   # nm
work_function = 4.5                           # eV, rough
eps_water = 78.0                              # rough
dipole_water = 6e-30                          # C m, rough
temperature = 298.0                           # K
lengths = [3.0, 4.0, 5.0, 6.0]

# Thin sheet: energy, potential and field from the Poisson solution
numeric = []
for length in lengths:
    phi, energy = poisson(sigma, length)
    numeric.append(energy)
    assert close(energy, thin_energy(sigma, length), 1e-4)
    assert close(phi[0], sigma * length / (12 * eps0), 1e-4)
    drop = phi[0] - phi[len(phi) // 2]
    assert close(drop, sigma * length / (8 * eps0), 1e-4)
    z = np.arange(len(phi)) * step
    curve = sigma / eps0 * (length / 12 - z / 2 + z**2 / (2 * length))
    assert np.max(abs(phi - curve)) < 1e-4 * phi[0]
    assert close((phi[0] - phi[1]) / step, sigma / (2 * eps0), 5e-3)
slope_numeric = (numeric[-1] - numeric[0]) / (lengths[-1] - lengths[0])
slope = sigma**2 / (24 * eps0)
assert close(slope_numeric, slope, 1e-4)

# Potential at the sheet is the derivative of the energy with respect to sigma
change = 0.01 * sigma
derivative = (poisson(sigma + change, 4.0)[1]
              - poisson(sigma - change, 4.0)[1]) / (2 * change)
phi4 = poisson(sigma, 4.0)[0]
assert close(derivative, phi4[0], 1e-4)

# Reciprocal-space sum without the zero wave vector
G = 2 * np.pi * np.arange(1, 200001) / 4.0
fourier_energy = sigma**2 / (eps0 * 4.0) * np.sum(1 / G**2)
assert close(fourier_energy, thin_energy(sigma, 4.0), 1e-5)


# Isolated single cell: direct pair sum over a sheet and background slices
def isolated_coefficient(offset):
    """Energy in units of sigma^2 L / eps0; offset from the centre in units of L."""
    n = 1000
    position = np.append((np.arange(n) + 0.5) / n - 0.5, offset)
    charge = np.append(np.full(n, -1.0 / n), 1.0)
    separation = abs(position[:, None] - position[None, :])
    return -0.25 * charge @ separation @ charge


isolated = [isolated_coefficient(x) for x in (0.0, 0.25, 0.5)]
for value, x in zip(isolated, (0.0, 0.25, 0.5)):
    assert close(value, 1 / 24 + x**2 / 2, 1e-4)

# Rigid lopsided profile: field energy against the moment formula
n = 4000
length = 4.0
h = length / n
z = (np.arange(n) + 0.5) * h
profile = np.where(z < width, z**2 * np.maximum(width - z, 0), 0.0)
profile /= profile.sum() * h
field = np.cumsum(sigma * profile - sigma / length) * h / eps0
field -= field.mean()
rigid_energy = 0.5 * eps0 * np.sum(field**2) * h
inside = z < width
zs = z[inside]
weight = profile[inside] * h
mean_sep = weight @ abs(zs[:, None] - zs[None, :]) @ weight
variance = weight @ zs**2 - (weight @ zs)**2
rigid_formula = sigma**2 / eps0 * (length / 24 - mean_sep / 4
                                   + variance / (2 * length))
assert close(rigid_energy, rigid_formula, 1e-4)

# Metal slab: minimise the energy over the charge profile at fixed total charge
nodes = int(round(width / step)) + 1
index = np.arange(nodes)
kernel = phi4[abs(index[:, None] - index[None, :])] / sigma
response = np.linalg.solve(kernel, np.ones(nodes))
minimum_energy = 0.5 * sigma**2 / response.sum()
assert close(minimum_energy, metal_energy(sigma, 4.0, width), 1e-3)

# Metal slab with vacuum or water in the gap, from the Poisson equation
for length in lengths:
    phi, energy = poisson(sigma, length, width)
    assert close(energy, metal_energy(sigma, length, width), 1e-3)
    drop = phi[0] - phi[len(phi) // 2]
    assert close(drop, sigma * (length - width)**2 / (8 * eps0 * length), 1e-3)
phi_water, water_energy = poisson(sigma, 4.0, width, eps_water)
assert close(water_energy, metal_energy(sigma, 4.0, width, eps_water), 3e-3)
water_drop = phi_water[0] - phi_water[len(phi_water) // 2]
assert close(water_drop, sigma * 9.0 / (8 * eps0 * eps_water * 4.0), 3e-3)
metal_slope = (poisson(sigma, 6.1, width)[1]
               - poisson(sigma, 5.9, width)[1]) / 0.2
x = 1 - width / 6.0
assert close(metal_slope / slope, x**2 * (3 - 2 * x), 2e-3)

# Electron spill: cell length at which the potential drop equals the work function
b = 8 * eps0 * work_function / sigma
spill_thin = b
spill_metal = width + b / 2 + np.sqrt(b * width + b**2 / 4)
rounded = round(spill_metal, 1)
phi = poisson(sigma, rounded, width)[0]
drop = phi[0] - phi[len(phi) // 2]
assert close(drop, work_function, 0.02)       # length rounded to 0.1 nm

# Zero-point energy of an electron in the mid-gap well of the 6 nm cell
kinetic = const.hbar**2 / (2 * const.m_e) / e * 1e18     # eV nm^2
phi6 = poisson(sigma, 6.0)[0]
n = len(phi6)
hamiltonian = np.diag(phi6 - phi6.min() + 2 * kinetic / step**2)
hamiltonian -= kinetic / step**2 * (np.eye(n, k=1) + np.eye(n, k=-1))
zero_point = np.linalg.eigvalsh(hamiltonian)[0]
zero_point_formula = 0.5 * np.sqrt(2 * kinetic * sigma / (eps0 * 6.0))
assert close(zero_point, zero_point_formula, 2e-3)


# Point charges: three-dimensional Ewald sum, charge 1, in-plane spacing 1, a.u.
def ewald(length, eta):
    m = np.arange(-6, 7)
    X, Y, Z = np.meshgrid(m, m, m * length, indexing="ij")
    R = np.sqrt(X**2 + Y**2 + Z**2).ravel()
    R = R[R > 0]
    k = np.arange(-32, 33)
    X, Y, Z = np.meshgrid(m, m, k / length, indexing="ij")
    G2 = (4 * np.pi**2 * (X**2 + Y**2 + Z**2)).ravel()
    G2 = G2[G2 > 0]
    total = np.sum(erfc(eta * R) / R)
    total += 4 * np.pi / length * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
    total -= 2 * eta / np.sqrt(np.pi) + np.pi / (eta**2 * length)
    return 0.5 * total


assert abs(ewald(1.5, 2.0) - ewald(1.5, 2.3)) < 1e-9
ewald_slope = ewald(4.0, 2.0) - ewald(3.0, 2.0)
assert close(ewald_slope, np.pi / 6, 1e-6)
constant = ewald(4.0, 2.0) - 4 * np.pi / 6
interlayer = ewald(1.0, 2.0) - np.pi / 6 - constant
m = np.arange(-6, 7)
g = 2 * np.pi * np.hypot(*np.meshgrid(m, m)).ravel()
g = g[g > 0]
interlayer_formula = sum(np.sum(2 * np.pi / g * np.exp(-g * layer))
                         for layer in range(1, 7))
assert abs(interlayer - interlayer_formula) < 1e-8

# Worked example
to_SI = e * 1e18                              # J/m^2 per eV/nm^2
print(f"Sheet charge, magnitude: {sigma_uC:.1f} uC/cm^2")
print(f"Same, in elementary charges: {sigma:.4f} e/nm^2")
print(f"Growth coefficient sigma^2/(24 eps0): {slope:.5f} eV/nm^3")
print(f"Growth coefficient, converted: {slope * to_SI:.5f} J/m^2 per nm")
print(f"Growth coefficient from Poisson solver: {slope_numeric:.5f} eV/nm^3")
for length, energy in zip(lengths, numeric):
    print(f"L = {length:.0f} nm: thin sheet {thin_energy(sigma, length):.4f},"
          f" solver {energy:.4f},"
          f" metal slab {metal_energy(sigma, length, width):.4f} eV/nm^2")
print(f"Thin sheet, L = 4 nm, converted: {thin_energy(sigma, 4) * to_SI:.4f} J/m^2")
print(f"Fourier sum, L = 4 nm: {fourier_energy:.4f} eV/nm^2")
print(f"|Potential| at sheet, L = 4 nm: {sigma * 4 / (12 * eps0):.3f} V")
print(f"|Drop| sheet to mid-gap, L = 4 nm: {sigma * 4 / (8 * eps0):.3f} V")
print(f"|Field| at sheet: {10 * sigma / (2 * eps0):.2f} MV/cm")
print("Isolated cell, energy/(sigma^2 L/eps0), sheet offset 0, L/4, L/2: "
      + ", ".join(f"{value:.5f}" for value in isolated))
print(f"Rigid lopsided 1 nm profile, L = 4 nm: {rigid_energy:.4f} eV/nm^2")
print(f"Its moment formula: {rigid_formula:.4f} eV/nm^2")
print(f"Metal slab thickness: {width:.1f} nm")
print(f"Metal slab by minimisation, L = 4 nm: {minimum_energy:.4f} eV/nm^2")
print(f"Metal slab slope / thin-sheet slope at L = 6 nm: {metal_slope / slope:.3f}")
print(f"Relative permittivity of water (rough input): {eps_water:.0f}")
print(f"Metal slab in water, L = 4 nm: {water_energy:.5f} eV/nm^2")
print(f"|Drop| to mid-gap in water, L = 4 nm: {water_drop:.4f} V")
field_water = sigma / (2 * eps0 * eps_water) * 1e9
alignment = dipole_water * field_water / (const.k * temperature)
print(f"Water dipole (rough input): {dipole_water:.0e} C m")
print(f"Temperature: {temperature:.0f} K")
print(f"|Field| at sheet in water: {field_water * 1e-8:.3f} MV/cm")
print(f"Dipole energy / thermal energy in that field: {alignment:.3f}")
print(f"Work function (rough input): {work_function:.1f} eV")
print(f"Spill length, thin sheet: {spill_thin:.2f} nm")
print(f"Spill length, metal slab: {spill_metal:.2f} nm")
print(f"Zero-point energy in mid-gap well, L = 6 nm: {zero_point:.3f} eV")
print(f"Ewald slope, q = a = 1: {ewald_slope:.6f} a.u.")
print(f"pi/6: {np.pi / 6:.6f} a.u.")
print(f"Ewald constant term, q = a = 1: {constant:.5f} a.u.")
print(f"Ewald interlayer term at L = a = 1: {interlayer:.5f} a.u.")
print("ALL CHECKS PASSED")
```

Output:

```
Sheet charge, magnitude: 4.0 uC/cm^2
Same, in elementary charges: 0.2497 e/nm^2
Growth coefficient sigma^2/(24 eps0): 0.04699 eV/nm^3
Growth coefficient, converted: 0.00753 J/m^2 per nm
Growth coefficient from Poisson solver: 0.04700 eV/nm^3
L = 3 nm: thin sheet 0.1410, solver 0.1410, metal slab 0.0418 eV/nm^2
L = 4 nm: thin sheet 0.1880, solver 0.1880, metal slab 0.0793 eV/nm^2
L = 5 nm: thin sheet 0.2350, solver 0.2350, metal slab 0.1203 eV/nm^2
L = 6 nm: thin sheet 0.2820, solver 0.2820, metal slab 0.1632 eV/nm^2
Thin sheet, L = 4 nm, converted: 0.0301 J/m^2
Fourier sum, L = 4 nm: 0.1880 eV/nm^2
|Potential| at sheet, L = 4 nm: 1.506 V
|Drop| sheet to mid-gap, L = 4 nm: 2.259 V
|Field| at sheet: 22.59 MV/cm
Isolated cell, energy/(sigma^2 L/eps0), sheet offset 0, L/4, L/2: 0.04167, 0.07292, 0.16667
Rigid lopsided 1 nm profile, L = 4 nm: 0.1292 eV/nm^2
Its moment formula: 0.1292 eV/nm^2
Metal slab thickness: 1.0 nm
Metal slab by minimisation, L = 4 nm: 0.0793 eV/nm^2
Metal slab slope / thin-sheet slope at L = 6 nm: 0.926
Relative permittivity of water (rough input): 78
Metal slab in water, L = 4 nm: 0.00102 eV/nm^2
|Drop| to mid-gap in water, L = 4 nm: 0.0163 V
Water dipole (rough input): 6e-30 C m
Temperature: 298 K
|Field| at sheet in water: 0.290 MV/cm
Dipole energy / thermal energy in that field: 0.042
Work function (rough input): 4.5 eV
Spill length, thin sheet: 7.97 nm
Spill length, metal slab: 9.87 nm
Zero-point energy in mid-gap well, L = 6 nm: 0.120 eV
Ewald slope, q = a = 1: 0.523599 a.u.
pi/6: 0.523599 a.u.
Ewald constant term, q = a = 1: -1.95013 a.u.
Ewald interlayer term at L = a = 1: 0.00788 a.u.
ALL CHECKS PASSED
```
